**Spinor relaxation recovered by extra p functions in spin-orbit CI on a scalar orbital**

For one p electron with radial Hamiltonian $h_0+\lambda\xi(r)$, $\lambda=-1$ ($j=\tfrac12$) or $+\tfrac12$ ($j=\tfrac32$), $V=-1/r-0.25e^{-0.1r^2}$ and $\xi=0.8e^{-r^2}$ in atomic units, the splitting is $\tfrac32\xi_{00}+\tfrac34S+\tfrac98T+\dots$, where $\phi_0$ is the scalar orbital with energy $\varepsilon_0$, $A=h_0-\varepsilon_0$, $W=\xi-\xi_{00}$, $A\chi=-W\phi_0$, $S=\langle\chi|A|\chi\rangle$ and $T=\langle\chi|W|\chi\rangle$. Extra functions $g_k$ recover the fraction $f=\mathbf v^T\mathbf A^{-1}\mathbf v/S=1-\|\chi-\chi_V\|_A^2/S$ of $S$, with $v_k=\langle g_k|W|\phi_0\rangle$, and $F$ is the recovered part of the exact minus first-order splitting. The program asserts that an explicit CI on p$_{x,y,z}$, spin and B-spline orbitals matches Chebyshev collocation energies, that $\xi_{00}$, $S$, $T$ and $d\langle r\rangle/d\lambda$ match Taylor fits to collocation data, and that the weak-coupling splitting and centroid formulas hold. It also asserts that $f$ agrees with weak-coupling CI and with the norm identity, that CI energies are variational, that $f$ does not fall in nested sets, that CI at the blind exponent equals first order, that bound virtuals carry under half of $S$, that two fourth-order error formulas hold to 2 %, and that a rescaled operator with singles overshoots. The output gives an exact splitting of 0.027377 Eh (6008 cm⁻¹) against 0.023865 Eh (5238 cm⁻¹) without singles, a deficit of 12.8 % of the exact value. Bound virtuals supply 17.9 % of $S$, a single Gaussian between 0 % (exponent 0.126 bohr⁻²) and 81 % (0.476 bohr⁻²), and the set 0.3, 0.1, 0.9 supplies 98.8 %. The function $\chi$ alone gives $F=99.3$ %, and rescaling $\xi$ by 1.147 while keeping singles overshoots the exact splitting by 17.6 %.

## Numerical check

```python
# Spin-orbit CI on a scalar p orbital: spinor relaxation versus basis flexibility.
# Radial model (hartree, bohr), u = r R, l = 1:
#   h(lam) = h0 + lam*xi(r), h0 = -1/2 d2/dr2 + 1/r^2 + V(r),
#   V = -1/r - D exp(-d r^2), xi = B exp(-b r^2), lam = <l.s> = -1 (j=1/2), +1/2 (j=3/2).
# phi_n, eps_n: eigenstates of h0; xi_nm = <phi_n|xi|phi_m>; A = h0 - eps_0.
# chi solves A chi = -(xi - xi00) phi0; S = <chi|A|chi>; T = <chi|xi - xi00|chi>.
# Tested: E(lam) = eps0 + lam xi00 - lam^2 S + lam^3 T;
#   splitting = 3/2 xi00 + 3/4 S + 9/8 T + ...; centroid shift = -S/2 - T/4 + ...;
#   extra functions g recover f = v A^-1 v / S = 1 - |chi - chi_V|_A^2 / S of S,
#   with v_k = <g_k|xi - xi00|phi0>; F = recovered part of (exact - first-order) splitting;
#   {phi0, chi} errs by lam^4 (<w|A^-1|w> - T^2/S), w = (xi - xi00) chi;
#   singles-only CI for two independent electrons errs by 2 lam^4 S <chi|chi>.
# Roads: B-spline orbitals + formulas versus Chebyshev collocation and explicit CI.
import numpy as np
from numpy.polynomial import chebyshev as cheb
from scipy.interpolate import BSpline
from scipy.linalg import eigh, eig, eigvalsh
from scipy.optimize import brentq, minimize_scalar
from scipy.special import zeta
from scipy.constants import physical_constants

CM = physical_constants['hartree-inverse meter relationship'][0] / 100.0
D, d, B, b = 0.25, 0.1, 0.8, 1.0
LAM12, LAM32 = -1.0, 0.5
veff = lambda x: 1.0 / x**2 - 1.0 / x - D * np.exp(-d * x**2)
xi = lambda x: B * np.exp(-b * x**2)

# Chebyshev collocation reference
NC, RC = 140, 50.0
xc = np.cos(np.pi * np.arange(NC + 1) / NC)
cw = np.r_[2.0, np.ones(NC - 1), 2.0] * (-1.0) ** np.arange(NC + 1)
D1 = np.outer(cw, 1 / cw) / (xc[:, None] - xc[None, :] + np.eye(NC + 1))
D1 -= np.diag(D1.sum(axis=1))
D2 = ((D1 @ D1) * (2 / RC) ** 2)[1:-1, 1:-1]
rc = (RC / 2 * (1 + xc))[1:-1]
moments = np.array([2.0 / (1 - k * k) if k % 2 == 0 else 0.0 for k in range(NC + 1)])
wc = np.linalg.solve(cheb.chebvander(xc, NC).T, moments)[1:-1]
def reference(lam):
    e, vec = eig(-0.5 * D2 + np.diag(veff(rc) + lam * xi(rc)))
    i = np.argmin(e.real)
    rho = wc * np.abs(vec[:, i]) ** 2
    return e[i].real, (rho @ rc) / rho.sum()

# B-spline scalar orbitals
K, NI, RB = 7, 120, 400.0
brk = RB * np.expm1(7.0 * np.arange(NI + 1) / NI) / np.expm1(7.0)
knots = np.r_[np.zeros(K), brk, np.full(K, brk[-1])]
gx, gw = np.polynomial.legendre.leggauss(12)
half = np.diff(brk)[:, None] / 2
r = (brk[:-1, None] + half * (1 + gx)).ravel()
w = (half * gw).ravel()
spl = BSpline(knots, np.eye(len(knots) - K - 1), K)
Bv, Bd = spl(r)[:, 2:-1], spl.derivative()(r)[:, 2:-1]
mat = lambda G, f: G.T @ ((w * f)[:, None] * G)
one = np.ones_like(r)
eps, C = eigh(0.5 * mat(Bd, one) + mat(Bv, veff(r)), mat(Bv, one))
C, eps = C[:, eps < 300.0], eps[eps < 300.0]
U, dU = Bv @ C, Bd @ C
if w @ U[:, 0] < 0:
    U[:, 0] *= -1
    dU[:, 0] *= -1
X = mat(U, xi(r))
n, e0, x00, gap = len(eps), eps[0], X[0, 0], eps[1:] - eps[0]
c = -X[0, 1:] / gap
terms = X[0, 1:] ** 2 / gap
S, N2 = terms.sum(), c @ c
wvec = X[1:, 1:] @ c - x00 * c
T = c @ wvec
chi, dchi = U[:, 1:] @ c, dU[:, 1:] @ c
slope_r = 2 * w @ (U[:, 0] * r * chi)

# explicit CI on px,py,pz x spin x radial orbitals against collocation
(E0, r0), (E12, r12), (E32, r32) = reference(0.0), reference(LAM12), reference(LAM32)
lev = np.zeros((3, 3, 3))
for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    lev[i, j, k], lev[i, k, j] = 1, -1
pauli = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]), np.array([[1, 0], [0, -1]])]
LS = sum(np.kron(-1j * lev[k], 0.5 * pauli[k]) for k in range(3))
assert np.allclose(eigvalsh(LS), [LAM12] * 2 + [LAM32] * 4, atol=1e-12)
ci_full = eigvalsh(np.kron(np.diag(eps), np.eye(6)) + np.kron(X, LS))[:6]
assert abs(e0 - E0) < 1e-8
assert np.allclose(ci_full, [E12] * 2 + [E32] * 4, atol=1e-8)

# Taylor coefficients in lam from collocation data
nodes = 0.4 * np.cos(np.pi * (np.arange(11) + 0.5) / 11)
data = np.array([reference(x) for x in nodes])
ce = np.polyfit(nodes / 0.4, data[:, 0], 10)[::-1] / 0.4 ** np.arange(11)
cr = np.polyfit(nodes / 0.4, data[:, 1], 10)[::-1] / 0.4 ** np.arange(11)
assert abs(ce[1] / x00 - 1) < 1e-6 and abs(-ce[2] / S - 1) < 1e-5
assert abs(ce[3] / T - 1) < 1e-3 and abs(cr[1] / slope_r - 1) < 1e-4
assert r12 < r0 < r32
split, split1 = E32 - E12, 1.5 * x00
assert abs(split - split1 - 0.75 * S - 1.125 * T) < abs(split - split1 - 0.75 * S) < split - split1

# weak coupling
s = 0.1
a12, a32 = reference(s * LAM12)[0], reference(s * LAM32)[0]
weak = (a32 - a12) / (s * split1) - 1
weak_formula = s * S / (2 * x00) + 0.75 * s * s * T / x00
assert abs(weak / weak_formula - 1) < 5e-3
assert abs(((a12 + 2 * a32) / 3 - E0) / (-s**2 * S / 2 - s**3 * T / 4) - 1) < 2e-3

# finite sets of extra p functions
def gauss(alphas):
    a = np.atleast_1d(alphas)[None, :]
    ex = np.exp(-a * r[:, None] ** 2)
    G, dG = r[:, None] ** 2 * ex, (2 * r[:, None] - 2 * a * r[:, None] ** 3) * ex
    nrm = np.sqrt(w @ G**2)
    return G / nrm, dG / nrm
def ci(G, dG, lam):
    P, dP = np.c_[U[:, 0], G], np.c_[dU[:, 0], dG]
    return eigh(0.5 * mat(dP, one) + mat(P, veff(r) + lam * xi(r)), mat(P, one))[0][0]
coupling = lambda G: G.T @ (w * (xi(r) - x00) * U[:, 0])
def fraction(G, dG):
    v = coupling(G)
    a = -np.linalg.solve(0.5 * mat(dG, one) + mat(G, veff(r) - e0), v)
    return -(v @ a) / S, a
def analyse(G, dG):
    f, a = fraction(G, dG)
    h = 0.05
    f_ci = -(ci(G, dG, h) + ci(G, dG, -h) - 2 * ci(G, dG, 0.0)) / (2 * h * h * S)
    assert abs(f - f_ci) < 1e-3
    dv, dd = chi - G @ a, dchi - dG @ a
    assert abs(1 - f - w @ (0.5 * dd**2 + (veff(r) - e0) * dv**2) / S) < 1e-5
    b12, b32 = ci(G, dG, LAM12), ci(G, dG, LAM32)
    assert E12 - 1e-8 < b12 < e0 + LAM12 * x00 + 1e-8
    assert E32 - 1e-8 < b32 < e0 + LAM32 * x00 + 1e-8
    return f, (b32 - b12 - split1) / (split - split1), b32 - b12

grid = np.geomspace(0.003, 10.0, 120)
vgrid = coupling(gauss(grid)[0])
assert np.sum(np.sign(vgrid[1:]) != np.sign(vgrid[:-1])) == 1
blind = brentq(lambda a: coupling(gauss(a)[0])[0], 0.003, 10.0, xtol=1e-14)
for lam in (LAM12, LAM32):
    assert abs(ci(*gauss(blind), lam) - e0 - lam * x00) < 1e-9
def best(lo, hi):
    g = np.geomspace(lo, hi, 60)
    i = int(np.clip(np.argmax([fraction(*gauss(a))[0] for a in g]), 1, 58))
    return minimize_scalar(lambda a: -fraction(*gauss(a))[0], bounds=(g[i - 1], g[i + 1]),
                           method='bounded', options={'xatol': 1e-7}).x
a_dif, a_tig = best(0.003, blind), best(blind, 10.0)
table = [("lowest scalar virtual", analyse(U[:, 1:2], dU[:, 1:2])),
         ("5 lowest scalar virtuals", analyse(U[:, 1:6], dU[:, 1:6])),
         ("blind Gaussian", analyse(*gauss(blind))),
         ("best diffuse Gaussian", analyse(*gauss(a_dif))),
         ("best tight Gaussian", analyse(*gauss(a_tig))),
         ("G 0.03 0.01", analyse(*gauss([0.03, 0.01])))]
assert table[4][1][0] > table[3][1][0]
ladder, nested = [0.3, 0.1, 0.9, 0.03, 2.7], []
for m in range(1, 6):
    res = analyse(*gauss(ladder[:m]))
    nested.append(res[0])
    table.append(("G " + " ".join(str(a) for a in ladder[:m]), res))
assert np.all(np.diff(nested) > -1e-9) and 0.95 < nested[-1] < 1 + 1e-7
table.append(("chi alone", analyse(chi[:, None], dchi[:, None])))
assert abs(table[-1][1][0] - 1) < 1e-6

# share of S carried by bound virtuals: n*^-3 tail against box pseudostates
nstar = 1 / np.sqrt(-2 * eps[1:9])
amp = terms[:8] * nstar**3
bound = (terms[:8].sum() + amp[7] * zeta(3, nstar[7] + 1)) / S
assert abs(amp[7] / amp[6] - 1) < 0.02
assert abs(bound - terms[eps[1:] < 0].sum() / S) < 5e-3 and bound < 0.5

# fourth-order errors from explicit matrices (energies relative to eps0)
hmat = lambda lam: np.diag(eps - e0) + lam * X
P2 = np.zeros((n, 2))
P2[0, 0], P2[1:, 1] = 1.0, c / np.sqrt(N2)
err_chi = lambda lam: eigvalsh(P2.T @ hmat(lam) @ P2)[0] - eigvalsh(hmat(lam))[0]
ia = np.r_[np.arange(n), np.zeros(n - 1, int)]
ib = np.r_[np.zeros(n, int), np.arange(1, n)]
def err_cis(lam):
    h = hmat(lam)
    H2 = h[np.ix_(ia, ia)] * (ib[:, None] == ib) + h[np.ix_(ib, ib)] * (ia[:, None] == ia)
    return eigvalsh(H2)[0] - 2 * eigvalsh(h)[0]
k_chi, k_cis = wvec @ (wvec / gap) - T * T / S, 2 * S * N2
m_chi, m_cis = [(g(s) + g(-s)) / (2 * s**4) for g in (err_chi, err_cis)]
assert abs(m_chi / k_chi - 1) < 0.02 and abs(m_cis / k_cis - 1) < 0.02

# rescaled operator
kappa = split / split1
over = reference(kappa * LAM32)[0] - reference(kappa * LAM12)[0]
assert over > kappa * split > split
mask = (r > 0.2) & (r < 20)
node = r[mask][np.argmax(np.sign(chi[mask]) != np.sign(chi[mask][0]))]

print(f"V: D = {D} Eh, d = {d} bohr^-2; xi: B = {B} Eh, b = {b} bohr^-2")
print(f"eps0 = {e0:.6f} Eh, eps1 = {eps[1]:.6f} Eh, scalar orbitals used = {n}")
print(f"xi00 = {x00:.6f} Eh, |xi01| = {abs(X[0,1]):.6f} Eh")
print(f"S = {S:.6f} Eh (collocation fit {-ce[2]:.6f} Eh)")
print(f"T = {T:.6f} Eh (collocation fit {ce[3]:.6f} Eh)")
print(f"lam^4 coefficient (collocation fit) = {ce[4]:.6f} Eh")
print(f"<chi|chi> = {N2:.5f}, first node of chi near {node:.2f} bohr")
print(f"E(1/2): first order {e0+LAM12*x00:.6f} Eh, exact {E12:.6f} Eh")
print(f"E(3/2): first order {e0+LAM32*x00:.6f} Eh, exact {E32:.6f} Eh")
print(f"relaxation: j=1/2 {E12-e0-LAM12*x00:.6f} Eh, j=3/2 {E32-e0-LAM32*x00:.6f} Eh")
print(f"3/2 xi00 = {split1:.6f} Eh = {split1*CM:.0f} cm^-1")
print(f"3/4 S = {0.75*S:.6f} Eh, 9/8 T = {1.125*T:.6f} Eh")
print(f"splitting to 2nd order {split1+0.75*S:.6f} Eh, to 3rd {split1+0.75*S+1.125*T:.6f} Eh")
print(f"exact splitting = {split:.6f} Eh = {split*CM:.0f} cm^-1")
print(f"missed without singles = {split-split1:.6f} Eh = {(split-split1)*CM:.0f} cm^-1"
      f" = {100*(1-split1/split):.2f} % of exact")
print(f"centroid shift: exact {(E12+2*E32)/3-E0:.6f} Eh, -S/2-T/4 = {-S/2-T/4:.6f} Eh")
print(f"<r>: scalar {r0:.4f}, j=1/2 {r12:.4f}, j=3/2 {r32:.4f} bohr")
print(f"d<r>/dlam = {slope_r:.4f} bohr (collocation fit {cr[1]:.4f} bohr)")
print(f"s = 1: (exact-first)/first = {100*(split/split1-1):.2f} %, S/(2 xi00) = {50*S/x00:.2f} %")
print(f"s = {s}: (exact-first)/first = {100*weak:.3f} %, formula {100*weak_formula:.3f} %")
print(f"exponents: blind {blind:.4f}, best diffuse {a_dif:.4f}, best tight {a_tig:.4f} bohr^-2")
print("extra p space (G exponents in bohr^-2) | f % | F % | splitting Eh")
for name, (f, F, sp) in table:
    print(f"  {name:26s} {100*f:7.2f} {100*F:7.2f} {sp:.6f}")
print(f"n* of virtuals 1, 7, 8 = {nstar[0]:.3f}, {nstar[6]:.3f}, {nstar[7]:.3f}")
print(f"term*n*^3 for virtuals 7, 8 = {amp[6]:.5f}, {amp[7]:.5f} Eh")
print(f"share of S: all bound virtuals {100*bound:.1f} %, continuum {100*(1-bound):.1f} %")
print(f"phi0+chi error/lam^4: formula {k_chi:.3e} Eh, CI at |lam|={s} {m_chi:.3e} Eh")
print(f"phi0+chi error at lam=-1: {err_chi(LAM12):.3e} Eh")
print(f"2-electron CIS error/lam^4: formula {k_cis:.3e} Eh, CI at |lam|={s} {m_cis:.3e} Eh")
print(f"2-electron CIS error at lam=-1: {err_cis(LAM12):.3e} Eh"
      f" of relaxation {2*(E12-e0-LAM12*x00):.6f} Eh")
print(f"kappa = {kappa:.4f}; rescaled xi plus all singles: {over:.6f} Eh,"
      f" overshoot {100*(over/split-1):.2f} %")
print("finished without a failed check")
```

It prints:

```
V: D = 0.25 Eh, d = 0.1 bohr^-2; xi: B = 0.8 Eh, b = 1.0 bohr^-2
eps0 = -0.196032 Eh, eps1 = -0.066806 Eh, scalar orbitals used = 105
xi00 = 0.015910 Eh, |xi01| = 0.006813 Eh
S = 0.003471 Eh (collocation fit 0.003471 Eh)
T = 0.000693 Eh (collocation fit 0.000693 Eh)
lam^4 coefficient (collocation fit) = -0.000119 Eh
<chi|chi> = 0.00932, first node of chi near 3.20 bohr
E(1/2): first order -0.211943 Eh, exact -0.216242 Eh
E(3/2): first order -0.188077 Eh, exact -0.188866 Eh
relaxation: j=1/2 -0.004300 Eh, j=3/2 -0.000788 Eh
3/2 xi00 = 0.023865 Eh = 5238 cm^-1
3/4 S = 0.002603 Eh, 9/8 T = 0.000779 Eh
splitting to 2nd order 0.026469 Eh, to 3rd 0.027248 Eh
exact splitting = 0.027377 Eh = 6008 cm^-1
missed without singles = 0.003512 Eh = 771 cm^-1 = 12.83 % of exact
centroid shift: exact -0.001959 Eh, -S/2-T/4 = -0.001909 Eh
<r>: scalar 3.5541, j=1/2 3.2264, j=3/2 3.6883 bohr
d<r>/dlam = 0.2865 bohr (collocation fit 0.2865 bohr)
s = 1: (exact-first)/first = 14.71 %, S/(2 xi00) = 10.91 %
s = 0.1: (exact-first)/first = 1.124 %, formula 1.124 %
exponents: blind 0.1264, best diffuse 0.0622, best tight 0.4755 bohr^-2
extra p space (G exponents in bohr^-2) | f % | F % | splitting Eh
  lowest scalar virtual        10.35    6.58 0.024096
  5 lowest scalar virtuals     16.50   10.87 0.024247
  blind Gaussian                0.00   -0.00 0.023865
  best diffuse Gaussian        65.43   55.70 0.025821
  best tight Gaussian          80.95   77.21 0.026576
  G 0.03 0.01                  38.54   27.98 0.024848
  G 0.3                        68.78   60.08 0.025975
  G 0.3 0.1                    68.79   60.10 0.025976
  G 0.3 0.1 0.9                98.81   98.22 0.027314
  G 0.3 0.1 0.9 0.03           99.38   98.86 0.027337
  G 0.3 0.1 0.9 0.03 2.7       99.81   99.80 0.027370
  chi alone                   100.00   99.32 0.027353
n* of virtuals 1, 7, 8 = 2.736, 8.763, 9.763
term*n*^3 for virtuals 7, 8 = 0.00525, 0.00522 Eh
share of S: all bound virtuals 17.9 %, continuum 82.1 %
phi0+chi error/lam^4: formula 1.268e-05 Eh, CI at |lam|=0.1 1.271e-05 Eh
phi0+chi error at lam=-1: 2.444e-05 Eh
2-electron CIS error/lam^4: formula 6.468e-05 Eh, CI at |lam|=0.1 6.476e-05 Eh
2-electron CIS error at lam=-1: 1.058e-04 Eh of relaxation -0.008599 Eh
kappa = 1.1471; rescaled xi plus all singles: 0.032207 Eh, overshoot 17.64 %
finished without a failed check
```
